**Conwell-Weisskopf cross-section: numerical tests and a GaN example**

The program tests σ_m = 2πb₉₀² ln[1 + (b_max/b₉₀)²], the momentum-transfer cross-section for bare Coulomb ions with a cutoff in impact parameter. Here b₉₀ = e²/(8πεE) is the impact parameter for a 90-degree deflection of a carrier of energy E, and b_max = N^(−1/3)/2 is half the mean spacing of ions of density N. It asserts that numerically integrated Newtonian orbits reproduce the deflection law and the cross-section, and that integration over angle gives the same result. Further assertions cover the logarithmic growth without a cutoff, the slow-carrier limit, the closed-form mobility, the partial-wave sum, the screened Born cross-section and the phonon absorption rate. For rough n-type GaN values at 300 K and 10¹⁷ ionised donors per cm³, the output gives σ_m = 28.8 nm² at E = 3k_BT and an impurity-limited mobility of about 7100 cm²/Vs. The screened Born value of σ_m is about 8% below the cutoff value, but the Born approximation is only rough here, since η = kb₉₀ = 0.62 is not small. Wave mechanics lowers σ_m by about 10% if the cutoff limits angular momentum, and not at all if it limits the scattering angle. A different definition of the spacing lowers σ_m by about 24%. The phonon absorption rate is about three times the impurity rate, so the computed mobility is not that of a real layer.

## Verification by program

```python
"""
Result under test: the Conwell-Weisskopf momentum-transfer cross-section
    sigma_m = 2 pi b90^2 ln(1 + (b_max/b90)^2)
for a carrier of energy E scattered by bare Coulomb ions of density N.
  b90   = e^2/(8 pi eps E), impact parameter of a 90-degree deflection
  b_max = N^(-1/3)/2, half the mean impurity spacing (the cutoff)
  eta   = k*b90, with k the carrier wave number (classical if eta >> 1)
Also sized: screening, wave mechanics, phonons and other omitted effects.
Internal units are SI unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import digamma, eval_legendre, gamma, loggamma

q, hbar, kB = const.e, const.hbar, const.k
eps0, m_e = const.epsilon_0, const.m_e
pi = np.pi


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- Newtonian orbits, in units b90 = speed = mass = 1 ----------
def orbit_angle(b, sign):
    """Deflection from Newton's equation; sign -1 attracts, +1 repels."""
    start = 1.0e4

    def rhs(t, s):
        x, y, vx, vy = s
        r3 = (x * x + y * y) ** 1.5
        return [vx, vy, sign * x / r3, sign * y / r3]

    sol = solve_ivp(rhs, (0, 2 * start), [-start, b, 1.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    vx, vy = sol.y[2, -1], sol.y[3, -1]
    return np.arccos(vx / np.hypot(vx, vy))


# The finite starting distance limits the accuracy to a few parts in 1e4.
for sign in (-1, 1):
    for b in (0.3, 1.0, 4.0):
        assert abs(orbit_angle(b, sign) - 2 * np.arctan(1 / b)) < 1e-3

nodes, weights = np.polynomial.legendre.leggauss(16)
cut = 5.0
b_nodes = cut * (nodes + 1) / 2
loss = np.array([1 - np.cos(orbit_angle(b, -1)) for b in b_nodes])
sigma_orbits = 2 * pi * np.sum(weights * cut / 2 * b_nodes * loss)
sigma_formula_unit = 2 * pi * np.log(1 + cut ** 2)
assert close(sigma_orbits, sigma_formula_unit, 1e-3)


# ---------- example inputs: rough values for an n-type GaN layer ----------
T = 300.0
mass = 0.2 * m_e
eps_r = 9.5
N = 1.0e23                      # ionised donors per m^3


def b90_of(E, er=eps_r):
    return q ** 2 / (8 * pi * er * eps0 * E)


def sigma_cw(E, dens=N, er=eps_r, b_cut=None):
    if b_cut is None:
        b_cut = dens ** (-1 / 3) / 2
    b90 = b90_of(E, er)
    return 2 * pi * b90 ** 2 * np.log1p((b_cut / b90) ** 2)


def rate_cw(E, dens=N, er=eps_r, m=mass):
    return dens * np.sqrt(2 * E / m) * sigma_cw(E, dens, er)


kT = kB * T
E = 3 * kT
speed = np.sqrt(2 * E / mass)
k = mass * speed / hbar
b90 = b90_of(E)
spacing = N ** (-1 / 3)
b_max = spacing / 2
ratio = b_max / b90
theta_min = 2 * np.arctan(1 / ratio)
sigma = sigma_cw(E)
rate = rate_cw(E)
log_cw = np.log1p(ratio ** 2)


# ---------- the same cutoff seen in angle ----------
def rutherford(th):             # in units of b90^2
    return 1 / (4 * np.sin(th / 2) ** 4)


ang_m = quad(lambda t: 2 * pi * np.sin(t) * (1 - np.cos(t))
             * rutherford(t), theta_min, pi, epsrel=1e-10)[0]
ang_tot = quad(lambda t: 2 * pi * np.sin(t) * rutherford(t),
               theta_min, pi, epsrel=1e-10)[0]
assert close(ang_m * b90 ** 2, sigma, 1e-7)
assert close(ang_tot * b90 ** 2, pi * b_max ** 2, 1e-7)


# ---------- divergence without cutoff, and the slow-carrier limit ----------
def sigma_by_b(cutoff):         # impact-parameter quadrature, b90 = 1
    f = lambda s: 4 * pi * np.exp(2 * s) / (1 + np.exp(2 * s))
    return quad(f, -20, np.log(cutoff), epsrel=1e-10, limit=200)[0]


growth = [sigma_by_b(ratio * f) * b90 ** 2 for f in (1, 10, 100)]
assert close(growth[0], sigma, 1e-7)
assert close(growth[2] - growth[1], 4 * pi * b90 ** 2 * np.log(10), 1e-3)
slow_cut = 0.02
assert close(sigma_by_b(slow_cut), 2 * pi * slow_cut ** 2, 1e-3)


# ---------- mobility: energy average and closed form ----------
def mean_tau_ps(tau_ps):
    f = lambda x: tau_ps(x) * x ** 1.5 * np.exp(-x)
    return quad(f, 0, 60, epsrel=1e-9, limit=200)[0] / gamma(2.5)


def frozen_tau_ps(x):           # logarithm held at its value for E = 3 kT
    en = x * kT
    s = 2 * pi * b90_of(en) ** 2 * log_cw
    return 1e12 / (N * np.sqrt(2 * en / mass) * s)


mu_full = q / mass * 1e-12 * mean_tau_ps(lambda x: 1e12 / rate_cw(x * kT))
mu_frozen = q / mass * 1e-12 * mean_tau_ps(frozen_tau_ps)
eps = eps_r * eps0
mu_closed = (64 * np.sqrt(pi) * eps ** 2 * (2 * kT) ** 1.5
             / (N * q ** 3 * np.sqrt(mass)
                * np.log(1 + (12 * pi * eps * kT
                              / (q ** 2 * N ** (1 / 3))) ** 2)))
assert close(mu_frozen, mu_closed, 1e-6)
assert close(mu_full, mu_closed, 0.05)   # the logarithm varies slowly
xs = np.linspace(0.5, 8, 7501)
peak_x = xs[np.argmax([frozen_tau_ps(x) * x ** 1.5 * np.exp(-x)
                       for x in xs])]
assert abs(peak_x - 3) < 0.002

# ---------- wave mechanics: partial-wave momentum transfer ----------
phases = np.array([0.9, 0.5, -0.3, 0.2, 0.1, 0.0])
u, w = np.polynomial.legendre.leggauss(40)
amp = sum((2 * l + 1) * (np.exp(2j * d) - 1) / 2j * eval_legendre(l, u)
          for l, d in enumerate(phases))
by_angle = 2 * pi * np.sum(w * abs(amp) ** 2 * (1 - u))
by_waves = 4 * pi * np.sum(np.arange(1, 6) * np.sin(np.diff(phases)) ** 2)
assert close(by_angle, by_waves, 1e-10)

eta = k * b90


def half_log_waves(n_last, et):
    coulomb = loggamma(np.arange(n_last + 1) + 1 + 1j * et).imag
    n = np.arange(1, n_last + 1)
    return np.sum(n * np.sin(np.diff(coulomb)) ** 2) / et ** 2


def wave_shift(et):
    return np.log(et) - digamma(1 + 1j * et).real


for n_last in (int(round(k * b_max - 0.5)), 20000):
    classical = 0.5 * np.log1p(((n_last + 0.5) / eta) ** 2)
    diff = half_log_waves(n_last, eta) - classical
    assert abs(diff - wave_shift(eta)) < 0.1 / n_last ** 2 + 1e-7
assert abs(wave_shift(30.0)) < 1e-3      # classical limit
wave_ratio = (log_cw + 2 * wave_shift(eta)) / log_cw

# ---------- screening: Born cross-section of a screened ion ----------
debye = np.sqrt(eps * kT / (q ** 2 * N))
beta = 2 * k * debye
screened = quad(lambda t: 2 * pi * np.sin(t) * (1 - np.cos(t)) / 4
                / (np.sin(t / 2) ** 2 + beta ** -2) ** 2, 0, pi,
                points=[2 / beta], epsrel=1e-10, limit=200)[0]
screened_formula = 2 * pi * (np.log1p(beta ** 2)
                             - beta ** 2 / (1 + beta ** 2))
assert close(screened, screened_formula, 1e-7)
sigma_screened = screened * b90 ** 2

# ---------- spacing convention: random ions, mean nearest neighbour ------
near = quad(lambda r: np.exp(-4 * pi * r ** 3 / 3), 0, 5)[0]
assert close(near, gamma(4 / 3) * (4 * pi / 3) ** (-1 / 3), 1e-7)
sigma_near = sigma_cw(E, b_cut=near * spacing / 2)

# ---------- polar-optical-phonon absorption, golden rule ----------
E_LO, eps_inf = 0.092 * q, 5.3           # rough values
omega = E_LO / hbar
n_ph = 1 / np.expm1(E_LO / kT)
delta = 1 / eps_inf - 1 / eps_r
p = np.sqrt(1 + E_LO / E)                # final over initial wave number
angular = quad(lambda c: 1 / (1 + p * p - 2 * p * c), -1, 1)[0]
coupling = q ** 2 * E_LO * delta / (2 * eps0)
rate_ph = coupling * n_ph * mass * p * angular / (2 * pi * hbar ** 3 * k)
alpha = q ** 2 / (4 * pi * eps0 * hbar) * np.sqrt(mass / (2 * E_LO)) * delta
rate_ph_closed = (2 * alpha * omega * n_ph * np.sqrt(E_LO / E)
                  * np.arcsinh(np.sqrt(E / E_LO)))
assert close(rate_ph, rate_ph_closed, 1e-7)

# ---------- degeneracy, donor ionisation, field for kT per path ----------
Nc = 2 * (mass * kT / (2 * pi * hbar ** 2)) ** 1.5
rydberg = const.physical_constants["Rydberg constant times hc in J"][0]
E_donor = rydberg * (mass / m_e) / eps_r ** 2
g = Nc / (2 * N) * np.exp(-E_donor / kT)
ionised = (-g + np.sqrt(g * g + 4 * g)) / 2
assert close(ionised ** 2 / (1 - ionised), g, 1e-9)
heating_field = kT * (rate + rate_ph) / (q * speed)
E_hot = 3 * kB * 450.0

nm, nm2 = 1e9, 1e18
print("INPUTS (rough, n-type GaN layer)")
print(f"temperature                      {T:.0f} K")
print(f"effective mass                   {mass/m_e:.2f} m_e")
print(f"relative static permittivity     {eps_r:.1f}")
print(f"ionised donor density            {N*1e-6:.1e} cm^-3")
print("CROSS-SECTION AT E = 3kT")
print(f"thermal energy kT                {kT/q:.5f} eV")
print(f"carrier energy E                 {E/q:.5f} eV")
print(f"carrier speed                    {speed:.3e} m/s")
print(f"b90                              {b90*nm:.4f} nm")
print(f"mean spacing N^(-1/3)            {spacing*nm:.3f} nm")
print(f"cutoff b_max                     {b_max*nm:.3f} nm")
print(f"b_max/b90                        {ratio:.3f}")
print(f"logarithm ln(1+ratio^2)          {log_cw:.4f}")
print(f"smallest angle theta_min         {np.degrees(theta_min):.2f} deg")
print(f"sigma_m                          {sigma*nm2:.3f} nm^2")
print(f"sigma_m                          {sigma*1e4:.3e} cm^2")
print(f"total cross-section              {pi*b_max**2*nm2:.2f} nm^2")
print(f"sigma_m, cutoff x 10             {growth[1]*nm2:.3f} nm^2")
print(f"sigma_m, cutoff x 100            {growth[2]*nm2:.3f} nm^2")
print(f"4 pi b90^2 ln 10                 "
      f"{4*pi*b90**2*np.log(10)*nm2:.3f} nm^2")
print("TRANSPORT")
print(f"impurity scattering rate         {rate:.3e} 1/s")
print(f"momentum-loss path               {speed/rate*nm:.1f} nm")
print(f"mobility, energy average         {mu_full*1e4:.0f} cm2/Vs")
print(f"mobility, closed form            {mu_closed*1e4:.0f} cm2/Vs")
print("ORBIT TEST (b_max = 5 b90)")
print(f"sigma_m/b90^2 from orbits        {sigma_orbits:.4f}")
print(f"sigma_m/b90^2 from formula       {sigma_formula_unit:.4f}")
print("OMITTED EFFECTS AT E = 3kT")
print(f"Debye length                     {debye*nm:.2f} nm")
print(f"screened Born sigma_m            {sigma_screened*nm2:.3f} nm^2")
print(f"screened / cutoff sigma_m        {sigma_screened/sigma:.3f}")
print(f"eta = k b90                      {eta:.3f}")
print(f"k b_max                          {k*b_max:.2f}")
print(f"wave/classical sigma_m, l cutoff {wave_ratio:.3f}")
print(f"random neighbour distance        {near*spacing*nm:.2f} nm")
print(f"sigma_m, half that as cutoff     {sigma_near*nm2:.3f} nm^2")
print(f"LO phonon energy (rough)         {E_LO/q:.3f} eV")
print(f"high-freq. permittivity (rough)  {eps_inf:.1f}")
print(f"phonon absorption rate           {rate_ph:.3e} 1/s")
print(f"phonon / impurity rate           {rate_ph/rate:.2f}")
print(f"density / band density Nc        {N/Nc:.4f}")
print(f"hydrogenic donor depth           {E_donor/q:.4f} eV")
print(f"ionised share of 1e17 donors     {ionised:.3f}")
print(f"rate factor from that share      "
      f"{rate_cw(E, dens=N*ionised)/rate:.3f}")
print(f"rate factor, mass +10%           "
      f"{rate_cw(E, m=1.1*mass)/rate:.3f}")
print(f"rate factor, permittivity +10%   "
      f"{rate_cw(E, er=1.1*eps_r)/rate:.3f}")
print(f"sigma_m at 450 K, E = 3kT        {sigma_cw(E_hot)*nm2:.3f} nm^2")
print(f"impurity rate at 450 K, E = 3kT  {rate_cw(E_hot):.3e} 1/s")
print(f"field for kT gain per free path  {heating_field*1e-5:.2f} kV/cm")
print("PASS")
```

Printed output:

```
INPUTS (rough, n-type GaN layer)
temperature                      300 K
effective mass                   0.20 m_e
relative static permittivity     9.5
ionised donor density            1.0e+17 cm^-3
CROSS-SECTION AT E = 3kT
thermal energy kT                0.02585 eV
carrier energy E                 0.07756 eV
carrier speed                    3.693e+05 m/s
b90                              0.9772 nm
mean spacing N^(-1/3)            21.544 nm
cutoff b_max                     10.772 nm
b_max/b90                        11.024
logarithm ln(1+ratio^2)          4.8083
smallest angle theta_min         10.37 deg
sigma_m                          28.849 nm^2
sigma_m                          2.885e-13 cm^2
total cross-section              364.55 nm^2
sigma_m, cutoff x 10             56.431 nm^2
sigma_m, cutoff x 100            84.061 nm^2
4 pi b90^2 ln 10                 27.631 nm^2
TRANSPORT
impurity scattering rate         1.065e+12 1/s
momentum-loss path               346.6 nm
mobility, energy average         7117 cm2/Vs
mobility, closed form            7169 cm2/Vs
ORBIT TEST (b_max = 5 b90)
sigma_m/b90^2 from orbits        20.4741
sigma_m/b90^2 from formula       20.4712
OMITTED EFFECTS AT E = 3kT
Debye length                     11.65 nm
screened Born sigma_m            26.443 nm^2
screened / cutoff sigma_m        0.917
eta = k b90                      0.624
k b_max                          6.87
wave/classical sigma_m, l cutoff 0.897
random neighbour distance        11.93 nm
sigma_m, half that as cutoff     21.871 nm^2
LO phonon energy (rough)         0.092 eV
high-freq. permittivity (rough)  5.3
phonon absorption rate           3.329e+12 1/s
phonon / impurity rate           3.12
density / band density Nc        0.0446
hydrogenic donor depth           0.0302 eV
ionised share of 1e17 donors     0.812
rate factor from that share      0.835
rate factor, mass +10%           0.953
rate factor, permittivity +10%   0.859
sigma_m at 450 K, E = 3kT        14.972 nm^2
impurity rate at 450 K, E = 3kT  6.773e+11 1/s
field for kT gain per free path  3.08 kV/cm
PASS
```
